# Static Polarizability and Dielectric Screening of Doped and Undoped Graphene: test program

```python
"""Static polarizability of graphene's massless Dirac electrons.

Result under test, with D = 2 kF/(pi hbar v) the density of states at the
Fermi level (spin and valley degeneracy 4):
  Pi(q) = D                                        for q <= 2 kF
  Pi(q) = D [1 + pi q/(8 kF) - sqrt(1-x^2)/2 - q asin(x)/(4 kF)],
          x = 2 kF/q,                              for q > 2 kF
  undoped: Pi(q) = q/(4 hbar v), dielectric constant 1 + pi r_s/2,
  r_s = e^2/(4 pi eps0 kappa hbar v), kappa = background constant.
Reduced units in the functions: hbar v = 1, Pi in units of 4/(2 pi),
so that a doped sheet with kF = 1 has reduced Pi = 1 on the plateau.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit


def closed_form(q, kf):
    """Derived reduced polarizability; x = 1 covers the plateau."""
    x = np.minimum(1.0, 2 * kf / q)
    return (kf + np.pi * q / 8 - 0.5 * kf * np.sqrt(1 - x**2)
            - 0.25 * q * np.arcsin(x))


def dirac_states(kx, ky):
    """Energies and spinors by diagonalizing sigma.k at each point."""
    h = np.zeros(kx.shape + (2, 2), dtype=complex)
    h[..., 0, 1] = kx - 1j * ky
    h[..., 1, 0] = kx + 1j * ky
    return np.linalg.eigh(h)


def gauss(n, low, high):
    x, w = np.polynomial.legendre.leggauss(n)
    return low + (high - low) * (x + 1) / 2, w * (high - low) / 2


def plane_sum(q, mu, temp, n_rad=500, n_ang=200):
    """Definition summed over the momentum plane at temperature temp.
    Returns intraband, interband, intraband with overlap set to one."""
    t, wt = gauss(n_rad, 0.0, 1.0)
    phi, wp = gauss(n_ang, 0.0, np.pi)
    k = t / (1 - t)
    weight = np.outer(wt * k / (1 - t)**2, 2 * wp).ravel() / (2 * np.pi)
    kx = np.outer(k, np.cos(phi)).ravel()
    ky = np.outer(k, np.sin(phi)).ravel()
    e1, u1 = dirac_states(kx, ky)
    e2, u2 = dirac_states(kx + q, ky)
    overlap = np.abs(np.einsum('nas,nat->nst', u1.conj(), u2))**2
    intra = inter = free = 0.0
    for s in range(2):
        for r in range(2):
            a, b = e1[:, s], e2[:, r]
            gap = b - a
            near = np.abs(gap) < 1e-6
            fa, fb = expit((mu - a) / temp), expit((mu - b) / temp)
            fm = expit((mu - (a + b) / 2) / temp)
            ratio = np.where(near, fm * (1 - fm) / temp,
                             (fa - fb) / np.where(near, 1.0, gap))
            part = np.sum(weight * overlap[:, s, r] * ratio)
            if s == r:
                intra += part
                free += np.sum(weight * ratio)
            else:
                inter += part
    return intra, inter, free


def band_parts(q):
    """Zero-temperature parts for kF = 1 from elliptic coordinates.
    Returns intraband, interband, intraband with overlap set to one."""
    a = 2.0 / q

    def chiral(x):
        return 0.5 * (x * np.sqrt(x * x - 1) - np.arccosh(x))

    def bare(x, y):
        return (0.5 * x * np.sqrt(x * x - 1)
                + (0.5 - y * y) * np.arccosh(x))

    def f_intra(nu):
        y = np.cos(nu)
        return (chiral(max(1.0, a + y)) - chiral(max(1.0, a - y))) / y

    def f_free(nu):
        y = np.cos(nu)
        return (bare(max(1.0, a + y), y) - bare(max(1.0, a - y), y)) / y

    def f_inter(nu):
        return np.sin(nu)**2 * np.arcsin(1 / max(1.0, a + np.cos(nu)))

    def integrate(func, end, kink):
        cuts = [0.0] + ([kink] if 0 < kink < end - 1e-12 else []) + [end]
        return sum(quad(func, lo, hi, limit=200, epsabs=1e-11,
                        epsrel=1e-11)[0] for lo, hi in zip(cuts, cuts[1:]))

    kink1 = np.arccos(abs(a - 1)) if abs(a - 1) < 1 else -1.0
    kink2 = np.arccos(1 - a) if abs(a - 1) < 1 else -1.0
    return (integrate(f_intra, np.pi / 2, kink1) / (np.pi * a),
            integrate(f_inter, np.pi, kink2) / (np.pi * a),
            integrate(f_free, np.pi / 2, kink1) / (np.pi * a))


def thermal(q, mu, temp):
    """Zero-temperature result averaged over the thermal window."""
    u = np.linspace(-40, 40, 40001)
    window = expit(u) * expit(-u)
    values = closed_form(q, np.abs(mu + temp * u))
    return np.sum(window * values) * (u[1] - u[0])


# ---- each occupied state: sum over both final bands -------------------
k0, q0, ang = 0.8, 0.5, 0.9
e_i, u_i = dirac_states(np.array([k0 * np.cos(ang)]),
                        np.array([k0 * np.sin(ang)]))
e_f, u_f = dirac_states(np.array([k0 * np.cos(ang) + q0]),
                        np.array([k0 * np.sin(ang)]))
amp = np.abs(u_i[0, :, 1].conj() @ u_f[0])**2
state_sum = np.sum(amp / (e_f[0] - e_i[0, 1]))
state_formula = ((2 * k0 + q0 * np.cos(ang))
                 / (q0**2 + 2 * k0 * q0 * np.cos(ang)))
assert abs(state_sum - state_formula) < 1e-10

# ---- principal-value angular average, by a small imaginary shift ------
phi_grid = 2 * np.pi * (np.arange(60000) + 0.5) / 60000
for qq in (1.0, 3.0):
    cosine = np.cos(phi_grid)
    average = np.mean((2 + qq * cosine)
                      / (qq * (qq + 2 * cosine + 1e-3j))).real
    expected = 0.5 * (1 - (np.sqrt(1 - 4 / qq**2) if qq > 2 else 0.0))
    assert abs(average - expected) < 1e-3   # error is linear in the shift

# ---- definition on the momentum plane against the results -------------
# Tolerance covers the temperature 0.03 and the cusp at the Dirac point.
plane = {}
for qq in (1.0, 1.5, 3.0):
    plane[qq] = plane_sum(qq, 1.0, 0.03)
    assert abs(plane[qq][0] + plane[qq][1] - closed_form(qq, 1.0)) < 4e-3
    for direct, reduced in zip(plane[qq], band_parts(qq)):
        assert abs(direct - reduced) < 4e-3
undoped_plane = sum(plane_sum(1.0, 0.0, 0.01)[:2])
assert abs(undoped_plane - np.pi / 8) < 2e-3

# ---- exact cancellation, branch above 2 kF, small-q and edge laws -----
q_table = (0.5, 1.0, 1.5, 2.0, 3.0)
parts = {qq: band_parts(qq) for qq in q_table}
for qq in q_table:
    target = 1.0 if qq <= 2 else closed_form(qq, 1.0)
    assert abs(parts[qq][0] + parts[qq][1] - target) < 1e-7
small = band_parts(0.2)
loss_ratio = (1 - small[0]) / (0.2**2 / 8)
gain_ratio = small[1] / (0.2**2 / 8)
free_ratio = (small[2] - 1) / (0.2**4 / 192)
assert abs(loss_ratio - 1) < 0.02 and abs(gain_ratio - 1) < 0.02
assert abs(free_ratio - 1) < 0.05
edge = band_parts(2.02)
edge_ratio = (edge[0] + edge[1] - 1) / (0.02**1.5 / 3)
assert abs(edge_ratio - 1) < 0.03

# ---- worked example: graphene on silica, rough typical values ---------
density_cm2 = 1e12
velocity = 1e6
kappa = (1 + 3.9) / 2
temperature = 300.0
bond_nm = 0.142
hv = const.hbar * velocity / const.e * 1e9           # eV nm
kf = np.sqrt(np.pi * density_cm2 * 1e-14)            # 1/nm
ef = hv * kf                                        # eV
dos = 2 * kf / (np.pi * hv)                          # 1/(eV nm^2)
r_s = const.e**2 / (4 * np.pi * const.epsilon_0 * kappa
                    * const.hbar * velocity)
q_screen = 4 * r_s * kf


def epsilon(q_red, pol_red):
    """Dielectric constant from reduced wavevector and polarizability."""
    return 1 + 4 * r_s * pol_red / q_red


# From SI quantities and the undoped momentum-plane sum, at q = kF
pi_si = undoped_plane * (4 / (2 * np.pi)) * kf / hv  # 1/(eV nm^2)
coulomb = const.e / (2 * const.epsilon_0 * kappa * kf) * 1e9  # eV nm^2
eps_direct = 1 + coulomb * pi_si
eps_undoped = 1 + np.pi * r_s / 2
assert abs(eps_direct - eps_undoped) < 0.01

# ---- neglected: temperature, at fixed density -------------------------
temp = const.k * temperature / const.e / ef


def excess(mu):
    return quad(lambda e: e * (expit((mu - e) / temp)
                               - expit((-mu - e) / temp)),
                0, 15, points=[1.0], limit=200)[0] - 0.5


mu_t = brentq(excess, 0.1, 1.5)
warm = {qq: thermal(qq, mu_t, temp) for qq in (0.01, 1.0, 2.0)}
warm_direct = sum(plane_sum(2.0, mu_t, temp)[:2])
assert abs(warm_direct - warm[2.0]) < 4e-3
eps_warm = {qq: epsilon(qq, thermal(qq, 0.0, temp)) for qq in (0.2, 2.0)}

# ---- neglected: the lattice (nearest-neighbour honeycomb model) -------
hop = 2 * hv / (3 * bond_nm)
bonds = bond_nm * np.array([[0, 1], [np.sqrt(3) / 2, -0.5],
                            [-np.sqrt(3) / 2, -0.5]])
cell = bond_nm * np.array([[np.sqrt(3) / 2, 1.5], [-np.sqrt(3) / 2, 1.5]])
area = abs(np.linalg.det(cell))
recip = 2 * np.pi * np.linalg.inv(cell).T


def structure(kx, ky):
    return hop * sum(np.exp(1j * (kx * d[0] + ky * d[1])) for d in bonds)


n_grid = 1500
frac = (np.arange(n_grid) + 0.5) / n_grid
f1, f2 = np.meshgrid(frac, frac, indexing='ij')
gx = f1 * recip[0, 0] + f2 * recip[1, 0]
gy = f1 * recip[0, 1] + f2 * recip[1, 1]
s1, s2 = structure(gx, gy), structure(gx + 2 * kf, gy)
m1, m2 = np.abs(s1), np.abs(s2)
mix = 0.5 * (1 - (s1.conj() * s2).real / (m1 * m2))
pi_lattice = 4 * np.mean(mix / (m1 + m2)) / area
pi_cone = 2 * kf / (4 * hv)
lattice_change = pi_lattice / pi_cone - 1
assert abs(lattice_change) < 0.04    # finite bandwidth, order q * bond
valley = 4 * np.pi / (3 * np.sqrt(3) * bond_nm)
ring = np.linspace(0, 2 * np.pi, 721)
ring_e = np.abs(structure(valley + kf * np.cos(ring), kf * np.sin(ring)))
warping = (ring_e.max() - ring_e.min()) / ring_e.mean()

# ---- neglected: exchange enhancement of the band splitting at kF ------
cutoff = np.sqrt((2 * np.pi)**2 / area / (2 * np.pi)) / kf


def exchange(limit, screened):
    """Relative rise of half the band splitting at kF."""
    u, wu = gauss(400, 0, np.sqrt(np.log(limit)))
    w, ww = gauss(400, 0, np.sqrt(np.pi))
    p = np.exp(u**2)[:, None]
    angle = (w**2)[None, :]
    dist = np.sqrt((p - 1)**2 + 4 * p * np.sin(angle / 2)**2)
    denom = dist + (4 * r_s * closed_form(dist, 1.0) if screened else 0)
    measure = (2 * u * wu)[:, None] * p * (2 * w * ww)[None, :]
    return r_s / (2 * np.pi) * np.sum(measure * p * np.cos(angle) / denom)


bare_rise = exchange(cutoff, False)
screened_rise = exchange(cutoff, True)
log_step = exchange(2 * cutoff, False) - bare_rise
assert abs(log_step / (r_s * np.log(2) / 4) - 1) < 0.02

# ---- output -----------------------------------------------------------
print(f"carrier density: {density_cm2:.1e} cm^-2")
print(f"Fermi velocity: {velocity:.1e} m/s; hbar v: {hv:.4f} eV nm")
print(f"background constant kappa: {kappa:.2f}")
print(f"Fermi wavevector kF: {kf:.4f} nm^-1; 2 kF: {2*kf:.4f} nm^-1")
print(f"Fermi energy: {ef:.4f} eV")
print(f"plateau D: {dos:.4f} eV^-1 nm^-2 = {dos*1e14:.3e} eV^-1 cm^-2")
print(f"coupling r_s: {r_s:.4f}")
print(f"screening wavevector 4 r_s kF: {q_screen:.4f} nm^-1")
print("polarizability parts in units of D (last: overlap set to 1)")
for qq in q_table:
    i1, i2, i3 = parts[qq]
    print(f"q/kF={qq:.1f}: intra {i1:.5f} inter {i2:.5f} "
          f"sum {i1+i2:.5f} intra(F=1) {i3:.5f}")
print("other splitting, in units of D: undoped sea, added carriers")
for qq in (1.0, 2.0):
    sea = closed_form(qq, 0.0)
    print(f"q/kF={qq:.1f}: sea {sea:.5f} added {1-sea:.5f}")
print("momentum-plane sums at kT = 0.03 EF, in units of D")
for qq in (1.0, 1.5, 3.0):
    print(f"q/kF={qq:.1f}: intra {plane[qq][0]:.5f} "
          f"inter {plane[qq][1]:.5f} sum {sum(plane[qq][:2]):.5f}")
print(f"undoped plane sum / (pi/8): {undoped_plane/(np.pi/8):.5f}")
print(f"q=0.2 kF, intraband loss / (q^2/8kF^2): {loss_ratio:.4f}")
print(f"q=0.2 kF, interband gain / (q^2/8kF^2): {gain_ratio:.4f}")
print(f"q=0.2 kF, F=1 rise / (q^4/192kF^4): {free_ratio:.4f}")
print(f"q=2.02 kF, rise / edge law: {edge_ratio:.4f}")
print(f"undoped dielectric constant: {eps_undoped:.4f}")
print(f"same from plane sum and SI Coulomb: {eps_direct:.4f}")
print(f"undoped, times kappa: {kappa*eps_undoped:.4f}")
for qq in (1.0, 2.0, 3.0):
    print(f"doped dielectric constant at q={qq:.0f} kF: "
          f"{epsilon(qq, closed_form(qq, 1.0)):.4f}")
print(f"temperature: {temperature:.0f} K; kT/EF: {temp:.4f}")
print(f"chemical potential / EF at fixed density: {mu_t:.4f}")
for qq in (0.01, 1.0, 2.0):
    print(f"warm Pi/D at q={qq:.2f} kF: {warm[qq]:.4f}")
print(f"direct warm plane sum at q=2 kF: {warm_direct:.4f}")
for qq in (0.2, 2.0):
    print(f"undoped, 300 K, dielectric constant at q={qq*kf:.4f} nm^-1: "
          f"{eps_warm[qq]:.4f}")
print(f"lattice bond: {bond_nm:.3f} nm; hopping: {hop:.3f} eV")
print(f"lattice change of undoped Pi at 2 kF (grid error of similar size): {100*lattice_change:.2f} %")
print(f"warping, energy spread on ring kF: {100*warping:.2f} %")
print(f"exchange cutoff: {cutoff*kf:.2f} nm^-1")
print(f"exchange rise of splitting, bare: {100*bare_rise:.1f} %")
print(f"exchange rise, statically screened: {100*screened_rise:.1f} %")
print("finished without a failed check")
```

Output:

```
carrier density: 1.0e+12 cm^-2
Fermi velocity: 1.0e+06 m/s; hbar v: 0.6582 eV nm
background constant kappa: 2.45
Fermi wavevector kF: 0.1772 nm^-1; 2 kF: 0.3545 nm^-1
Fermi energy: 0.1167 eV
plateau D: 0.1714 eV^-1 nm^-2 = 1.714e+13 eV^-1 cm^-2
coupling r_s: 0.8929
screening wavevector 4 r_s kF: 0.6331 nm^-1
polarizability parts in units of D (last: overlap set to 1)
q/kF=0.5: intra 0.96788 inter 0.03212 sum 1.00000 intra(F=1) 1.00035
q/kF=1.0: intra 0.85501 inter 0.14499 sum 1.00000 intra(F=1) 1.00769
q/kF=1.5: intra 0.62786 inter 0.37214 sum 1.00000 intra(F=1) 1.06148
q/kF=2.0: intra 0.39642 inter 0.60358 sum 1.00000 intra(F=1) 1.16712
q/kF=3.0: intra 0.21477 inter 1.04335 sum 1.25812 intra(F=1) 0.45025
other splitting, in units of D: undoped sea, added carriers
q/kF=1.0: sea 0.39270 added 0.60730
q/kF=2.0: sea 0.78540 added 0.21460
momentum-plane sums at kT = 0.03 EF, in units of D
q/kF=1.0: intra 0.85360 inter 0.14640 sum 1.00000
q/kF=1.5: intra 0.62792 inter 0.37208 sum 1.00000
q/kF=3.0: intra 0.21591 inter 1.04310 sum 1.25901
undoped plane sum / (pi/8): 1.00002
q=0.2 kF, intraband loss / (q^2/8kF^2): 1.0042
q=0.2 kF, interband gain / (q^2/8kF^2): 1.0042
q=0.2 kF, F=1 rise / (q^4/192kF^4): 1.0122
q=2.02 kF, rise / edge law: 0.9936
undoped dielectric constant: 2.4026
same from plane sum and SI Coulomb: 2.4026
undoped, times kappa: 5.8864
doped dielectric constant at q=1 kF: 4.5717
doped dielectric constant at q=2 kF: 2.7859
doped dielectric constant at q=3 kF: 2.4979
temperature: 300 K; kT/EF: 0.2216
chemical potential / EF at fixed density: 0.9174
warm Pi/D at q=0.01 kF: 0.9244
warm Pi/D at q=1.00 kF: 0.9398
warm Pi/D at q=2.00 kF: 1.0365
direct warm plane sum at q=2 kF: 1.0365
undoped, 300 K, dielectric constant at q=0.0354 nm^-1: 6.6195
undoped, 300 K, dielectric constant at q=0.3545 nm^-1: 2.4437
lattice bond: 0.142 nm; hopping: 3.090 eV
lattice change of undoped Pi at 2 kF (grid error of similar size): 0.07 %
warping, energy spread on ring kF: 1.26 %
exchange cutoff: 10.95 nm^-1
exchange rise of splitting, bare: 100.0 %
exchange rise, statically screened: 31.3 %
finished without a failed check
```
